# Exact density, wrong Kohn-Sham conductance: the Coulomb-blockaded Anderson dot: test program

```python
"""
Result under test: for an Anderson dot in Coulomb blockade the Kohn-Sham (KS)
system with the exact equilibrium occupation has the wrong conductance:
    G/G_s = (1 + f1 - f2) / (1 + chi_s * dv_Hxc/dn),   V_xc/V = G/G_s - 1,
and at the middle of the valley G/G_s = sech^2(U/4kT).
At zero temperature the KS zero-bias conductance of this dot is exact.

Symbols: level = dot energy from the Fermi energy, U = repulsion, GAMMA = total
full level width (half from each lead), kT = thermal energy, n = occupation,
f1 = f(level), f2 = f(level+U), v_Hxc = KS level minus true level,
chi_s = -dn/d(KS level), V_xc = KS bias minus applied bias.
Energies are in meV and voltages in mV. Rates are in units of GAMMA/hbar.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, fsolve
from scipy.signal import fftconvolve, hilbert
from scipy.special import expit, logit

K_MEV = const.k / const.e * 1e3
U = 1.5
GAMMA = 1.0e-3
TEMP = 1.5
SPACING = 1.0
kT = K_MEV * TEMP
G0 = 2 * const.e**2 / const.h                 # siemens
G_UNIT = G0 * np.pi * GAMMA / 2               # multiplies a value in 1/meV
I_UNIT = const.e * GAMMA * 1e-3 * const.e / const.hbar   # ampere


def fermi(energy, mu=0.0, t=kT):
    return expit(-(energy - mu) / t)


def minus_df(energy, t=kT):
    return fermi(energy, t=t) * fermi(-energy, t=t) / t


def steady_state(level, bias, repulsion):
    """Four-state master equation: occupation, left current, generator."""
    # states: 0 empty, 1 up, 2 down, 3 double
    moves = [(0, 1, level), (0, 2, level),
             (1, 3, level + repulsion), (2, 3, level + repulsion)]
    gen = np.zeros((4, 4))
    left = np.zeros(4)
    for mu, is_left in ((bias / 2, 1), (-bias / 2, 0)):
        for a, b, energy in moves:
            rate_in = 0.5 * fermi(energy, mu)
            rate_out = 0.5 * fermi(-energy, -mu)
            gen[b, a] += rate_in
            gen[a, a] -= rate_in
            gen[a, b] += rate_out
            gen[b, b] -= rate_out
            left[a] += is_left * rate_in
            left[b] -= is_left * rate_out
    system = gen.copy()
    system[0] = 1.0
    prob = np.linalg.solve(system, np.array([1.0, 0, 0, 0]))
    return prob @ np.array([0, 1, 1, 2]), left @ prob, gen


def boltzmann_dot(orbitals, repulsion):
    """Occupation and reduced linear conductance (1/meV) from all Fock states."""
    spin_orbitals = np.repeat(orbitals, 2)
    size = len(spin_orbitals)
    states = list(itertools.product((0, 1), repeat=size))

    def energy(state):
        number = sum(state)
        return np.dot(state, spin_orbitals) + repulsion*number*(number-1)/2

    weights = np.array([np.exp(-energy(s) / kT) for s in states])
    weights /= weights.sum()
    occupation = sum(w * sum(s) for w, s in zip(weights, states))
    conductance = 0.0
    for w, s in zip(weights, states):
        for j in range(size):
            if s[j] == 0:
                final = s[:j] + (1,) + s[j+1:]
                conductance += w*fermi(energy(final) - energy(s))/kT/2
    return occupation, conductance


def v_hxc(n, t=kT):
    """Closed form of the exact equilibrium Hartree-xc potential."""
    u = np.exp(-U / t)
    root = np.sqrt((1 - n)**2 + u * n * (2 - n))
    if n <= 1:
        x = n / (1 - n + root)
    else:
        x = (n - 1 + root) / (u * (2 - n))
    return t * np.log(x * (2 - n) / n)


def true_conductance(level):
    f1, f2 = fermi(level), fermi(level + U)
    n = 2 * f1 / (1 + f1 - f2)
    return n, (1 - n/2)*minus_df(level) + n/2*minus_df(level + U)


def ks_conductance(n):
    return (n / 2) * (1 - n / 2) / kT


def ks_inversion(level, bias):
    """Closed-form KS level and KS bias for the true occupation and current."""
    fl1, fr1 = fermi(level, bias/2), fermi(level, -bias/2)
    fl2, fr2 = fermi(level + U, bias/2), fermi(level + U, -bias/2)
    n = (fl1 + fr1) / (1 + (fl1 + fr1 - fl2 - fr2)/2)
    left = (1 - n/2)*fl1 + n/2*fl2
    right = (1 - n/2)*fr1 + n/2*fr2
    ks_level = -kT*(logit(left) + logit(right))/2
    ks_bias = kT*(logit(left) - logit(right))
    return ks_level, ks_bias, n, (left - right)/2


# Blockade formulas against the master equation and the Boltzmann sum
for offset in (0.0, 0.2, 0.6, 0.75, 0.9, -0.5):
    level = offset - U/2
    n, g = true_conductance(level)
    n_sum, g_sum = boltzmann_dot([level], U)
    assert abs(n - n_sum) < 1e-10
    assert abs(g / g_sum - 1) < 1e-9
    dv = 1e-3 * kT
    slope = (steady_state(level, dv, U)[1]
             - steady_state(level, -dv, U)[1]) / (2*dv)
    assert abs(2*slope / g - 1) < 1e-5
    # charge relaxation rate must be an eigenvalue of the generator
    rate = 1 + fermi(level) - fermi(level + U)
    eigenvalues = np.linalg.eigvals(steady_state(level, 0, U)[2])
    assert np.min(np.abs(eigenvalues + rate)) < 1e-7
    # equilibrium functional, then the static-dynamical factorization
    ks_level = brentq(lambda e: 2*fermi(e) - n_sum, -5, 5, xtol=1e-13)
    assert abs(ks_level - level - v_hxc(n_sum)) < 1e-8
    h = 1e-6
    kernel = (v_hxc(n + h) - v_hxc(n - h)) / (2*h)
    chi_s = n*(1 - n/2)/kT
    ratio = rate / (1 + chi_s*kernel)
    ks_slope = (steady_state(ks_level, dv, 0)[1]
                - steady_state(ks_level, -dv, 0)[1]) / (2*dv)
    assert abs(slope/ks_slope/ratio - 1) < 1e-4
    assert abs(2*ks_slope/ks_conductance(n) - 1) < 1e-5
    # xc bias from numerical inversion at small voltage
    n_b, i_b, _ = steady_state(level, dv, U)

    def small_mismatch(z):
        n_z, i_z, _ = steady_state(z[0]*kT, z[1]*dv, 0)
        return [n_z - n_b, (i_z - i_b)*kT/dv]

    z = fsolve(small_mismatch, [ks_level/kT, 0.5], xtol=1e-12)
    assert abs((z[1] - 1) - (ratio - 1)) < 1e-4

# Finite-bias inversion, away from the symmetric point
for offset, bias in ((0.3, 1.0), (-0.2, 1.4), (0.0, 1.2)):
    level = offset - U/2
    n_b, i_b, _ = steady_state(level, bias, U)

    def mismatch(z):
        n_z, i_z, _ = steady_state(z[0]*kT, z[1]*kT, 0)
        return [n_z - n_b, i_z - i_b]

    z = fsolve(mismatch, [0.0, 0.5], xtol=1e-12)
    closed = ks_inversion(level, bias)
    assert np.max(np.abs(mismatch(z))) < 1e-9
    assert np.allclose(z*kT, closed[:2], atol=1e-6)
    assert np.allclose([n_b, i_b], closed[2:], atol=1e-10)

# Middle of the valley and the zero-temperature step of the functional
n_mid, g_mid = true_conductance(-U/2)
gs_mid = ks_conductance(n_mid)
ratio_mid = g_mid / gs_mid
assert abs(ratio_mid * np.cosh(U/(4*kT))**2 - 1) < 1e-10
cold = 0.005
step_cold = v_hxc(1.1, cold) - v_hxc(0.9, cold)
assert abs(step_cold - U) < 5*cold

# Landauer integral for the KS level with its finite width
landauer = quad(lambda a: GAMMA/2*minus_df(GAMMA/2*np.tan(a)),
                -np.pi/2, np.pi/2, epsabs=1e-13, limit=200)[0]
broadening = landauer / (np.pi*GAMMA/2*gs_mid) - 1
assert abs(broadening) < 0.01


def friedel_test(repulsion=1.5, level=-0.2):
    """Zero-temperature conserving second-order theory; total width = 1."""
    half, step = 20000, 0.005
    w = np.arange(-half, half + 1)*step
    filled = np.where(w < 0, 1.0, 0.0)
    filled[half] = 0.5
    sigma = np.zeros(len(w), complex)
    occ = 0.4
    tail = 1/(2*np.pi*half*step)       # spectral weight below the grid
    for _ in range(60):
        green = 1/(w - level - repulsion*occ - sigma + 0.5j)
        spectrum = -green.imag/np.pi
        hole = spectrum*filled
        part = spectrum - hole
        new_occ = hole.sum()*step + tail
        pp = fftconvolve(part, part, 'same')
        hh = fftconvolve(hole, hole, 'same')
        density = (repulsion*step)**2*(
            fftconvolve(pp, hole[::-1], 'same')
            + fftconvolve(hh, part[::-1], 'same'))
        new_sigma = np.pi*(hilbert(density).imag - 1j*density)
        change = abs(new_occ - occ) + np.max(np.abs(new_sigma - sigma))
        occ = 0.5*(occ + new_occ)
        sigma = 0.5*(sigma + new_sigma)
        if change < 1e-8:
            break
    assert change < 1e-6
    transmission = np.pi*0.5*spectrum[half]
    ks = brentq(lambda e: 0.5 - np.arctan(2*e)/np.pi - occ, -50, 50)
    return 2*occ, transmission, 1/(1 + 4*ks**2), sigma[half].real


n_cold, t_cold, ts_cold, shift_cold = friedel_test()
# tolerance covers the finite frequency window and grid spacing
assert abs(t_cold - ts_cold) < 3e-3
assert abs(ts_cold - np.sin(np.pi*n_cold/2)**2) < 1e-8


def cotunnelling_sum():
    """Sum of squared L-to-R amplitudes / t^4 at mid-valley, dot spin up."""
    # modes: L up, L down, dot up, dot down, R up, R down
    sz, one = np.diag([1.0, -1.0]), np.eye(2)
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    ops = []
    for j in range(6):
        matrix = np.eye(1)
        for k in range(6):
            matrix = np.kron(matrix, sz if k < j else lower if k == j else one)
        ops.append(matrix)
    nu, nd = ops[2].T @ ops[2], ops[3].T @ ops[3]
    h0 = np.diag(-U/2*(nu + nd) + U*nu @ nd)
    hop = np.zeros((64, 64))
    for s in (0, 1):
        for lead in (0, 4):
            term = ops[2+s].T @ ops[lead+s]
            hop += term + term.T
    vacuum = np.eye(64)[0]
    gap = -U/2 - h0
    safe = np.where(np.abs(gap) > 1e-9, gap, 1.0)
    resolvent = np.where(np.abs(gap) > 1e-9, 1/safe, 0.0)
    total = 0.0
    for s_in in (0, 1):
        start = ops[s_in].T @ ops[2].T @ vacuum
        after = hop @ (resolvent*(hop @ start))
        for s_out in (0, 1):
            for s_dot in (0, 1):
                end = ops[4+s_out].T @ ops[2+s_dot].T @ vacuum
                total += (end @ after)**2
    return total


spin_sum = cotunnelling_sum()
g_cot = G0*GAMMA**2/8*spin_sum
assert abs(g_cot/(3*G0*(GAMMA/U)**2) - 1) < 1e-10
g_true = G_UNIT*g_mid
g_ks = G_UNIT*gs_mid


def sequential_excess(temp):
    t = K_MEV*temp
    return np.log(G_UNIT*minus_df(U/2, t)/g_cot)


t_cross = brentq(sequential_excess, 0.3, 1.5)
g_two = boltzmann_dot([-U/2, -U/2 + SPACING], U)[1]
log_tk = (np.log10(0.5*np.sqrt(GAMMA*U)/K_MEV)
          - np.pi*U/(4*GAMMA)/np.log(10))

print("INPUTS (rough typical GaAs dot)")
print(f"U = {U:.2f} meV, width = {GAMMA*1e3:.2f} ueV, T = {TEMP:.2f} K")
print(f"orbital spacing = {SPACING:.2f} meV, kT = {kT:.5f} meV")
print(f"U/kT = {U/kT:.3f}, width/kT = {GAMMA/kT:.5f}")
print(f"2e^2/h = {G0*1e6:.3f} uS")
print("ZERO TEMPERATURE, conserving test (width 1, U 1.5, level -0.2)")
print(f"occupation = {n_cold:.4f}, Re self-energy(0) = {shift_cold:.4f}")
print(f"transmission: interacting {t_cold:.4f}, KS {ts_cold:.4f}")
print("VALLEY: offset is level + U/2")
print("offset/meV  n        vHxc/meV  G/nS      G_KS/nS   Vxc/V")
for offset in (0.0, 0.3, 0.6, 0.75, 0.9):
    n, g = true_conductance(offset - U/2)
    gs = ks_conductance(n)
    print(f"{offset:6.2f}    {n:8.5f} {v_hxc(n):8.4f} {G_UNIT*g*1e9:9.3f}"
          f" {G_UNIT*gs*1e9:9.3f} {g/gs-1:9.5f}")
print("MIDDLE OF VALLEY")
print(f"true G = {g_true*1e9:.3f} nS, KS G = {g_ks*1e9:.3f} nS")
print(f"KS/true = {1/ratio_mid:.2f}, true/KS = {ratio_mid:.5f}")
mid_kernel = (v_hxc(1 + 1e-6) - v_hxc(1 - 1e-6))/2e-6
print(f"dvHxc/dn = {mid_kernel:.3f} meV, chi_s = {0.5/kT:.4f} 1/meV")
print(f"static factor = {1/(1 + mid_kernel*0.5/kT):.6f}")
print(f"relaxation factor = {1 + fermi(-U/2) - fermi(U/2):.5f}")
print(f"vHxc(1.1)-vHxc(0.9) at T = {v_hxc(1.1)-v_hxc(0.9):.4f} meV")
print(f"same at kT = {cold:.3f} meV: {step_cold:.4f} meV")
print("FINITE BIAS, middle of valley")
print("V/mV    I/pA       V_KS/mV   Vxc/mV")
for bias in (0.01, 0.5, 1.0, 1.5, 2.0):
    _, ks_bias, _, current = ks_inversion(-U/2, bias)
    print(f"{bias:5.2f} {I_UNIT*current*1e12:10.5f} {ks_bias:10.5f}"
          f" {ks_bias-bias:10.5f}")
print("NEGLECTED EFFECTS, middle of valley")
print(f"cotunnelling spin sum x U^2 = {spin_sum*U**2:.3f}")
print(f"cotunnelling G = {g_cot*1e9:.4f} nS")
print(f"cotunnelling / sequential = {100*g_cot/g_true:.2f} %")
print(f"cotunnelling equals sequential at T = {t_cross:.3f} K")
print(f"excited orbital changes true G by {100*(g_two/g_mid-1):.2f} %")
print(f"finite width changes KS G by {100*broadening:.3f} %")
print(f"log10(Kondo temperature / K) = {log_tk:.1f}")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough typical GaAs dot)
U = 1.50 meV, width = 1.00 ueV, T = 1.50 K
orbital spacing = 1.00 meV, kT = 0.12926 meV
U/kT = 11.605, width/kT = 0.00774
2e^2/h = 77.481 uS
ZERO TEMPERATURE, conserving test (width 1, U 1.5, level -0.2)
occupation = 0.7007, Re self-energy(0) = -0.0714
transmission: interacting 0.7948, KS 0.7948
VALLEY: offset is level + U/2
offset/meV  n        vHxc/meV  G/nS      G_KS/nS   Vxc/V
  0.00     1.00000   0.7500     2.827   235.391  -0.98799
  0.30     0.98500   0.4539    13.974   235.338  -0.94062
  0.60     0.86456   0.1852    97.118   231.074  -0.57971
  0.75     0.66667   0.0896   156.930   209.237  -0.24999
  0.90     0.38526   0.0352   138.099   146.434  -0.05692
MIDDLE OF VALLEY
true G = 2.827 nS, KS G = 235.391 nS
KS/true = 83.26, true/KS = 0.01201
dvHxc/dn = 42.662 meV, chi_s = 3.8682 1/meV
static factor = 0.006023
relaxation factor = 1.99398
vHxc(1.1)-vHxc(0.9) at T = 1.0593 meV
same at kT = 0.005 meV: 1.4830 meV
FINITE BIAS, middle of valley
V/mV    I/pA       V_KS/mV   Vxc/mV
 0.01    0.02828    0.00012   -0.00988
 0.50    2.43807    0.01036   -0.48964
 1.00   15.36375    0.06562   -0.93438
 1.50   60.85226    0.28401   -1.21599
 2.00  106.33514    0.69723   -1.30277
NEGLECTED EFFECTS, middle of valley
cotunnelling spin sum x U^2 = 24.000
cotunnelling G = 0.1033 nS
cotunnelling / sequential = 3.65 %
cotunnelling equals sequential at T = 0.904 K
excited orbital changes true G by 6.37 %
finite width changes KS G by -0.210 %
log10(Kondo temperature / K) = -512.3
ALL CHECKS PASSED
```
